How many carriers does the gate overdrive induce in a thin-film transistor?

**Question**

I have a p-channel organic thin-film transistor on oxidised silicon. The gate insulator has a capacitance of 10 nF/cm², and the gate is driven 20 V beyond threshold. I am asked for the number of induced carriers per square centimetre.

I know that charge is capacitance times voltage, but I am stuck on what the voltage means here. Why is the threshold voltage subtracted? Doesn't the semiconductor itself take part of the 20 V? And if the film is disordered and full of traps, does the answer count the holes that carry current, or all of them?

**Answer**

Use the 20 V overdrive, not the whole gate voltage. The result counts all the holes added beyond threshold, free and trapped together. The semiconductor does take a share of the voltage, but a small one here.

**From the capacitance to the count**

Take the source and drain at the same potential, and a channel much longer and wider than the insulator is thick, so that the field is perpendicular to the film. The gate is negative and the carriers are holes. To avoid carrying minus signs, I use magnitudes: V_ov = |V_G − V_T| is the overdrive and q is the positive elementary charge.

Draw a flat box with one face inside the insulator and the other at the free surface of the film, where I take the field to be zero. When the gate goes from threshold to its final voltage, the insulator field changes by ΔF. This field points from the holes towards the gate, hence out of the box, so Gauss's law gives the added positive charge per area as

ΔQ = ε_i ΔF

where ε_i is the permittivity of the insulator. If the charge fixed inside the insulator does not change, ΔF is the same throughout its thickness t_i, and the added voltage across it is ΔV_i = t_i ΔF. Therefore

ΔQ = (ε_i/t_i) ΔV_i = C ΔV_i

Here C = ε_i/t_i is the capacitance per area. I take the gate to be a good conductor, such as a metal or heavily doped silicon, so that it takes almost no voltage itself. The overdrive is then shared between the insulator and the film:

V_ov = ΔV_i + Δψ_s

where Δψ_s is the change of potential, relative to the source, at the face of the film that touches the insulator. I call it the extra band bending. Contact potentials are constant and cancel in the difference. Each hole carries charge q, so the added sheet density is

n = ΔQ/q = C (V_ov − Δψ_s)/q

If Δψ_s is much smaller than V_ov, this becomes

n ≈ C V_ov/q

The threshold voltage is subtracted because it marks the onset of conduction. It includes the offset due to contact potentials and fixed charge, as well as the voltage needed to fill deep traps. The formula counts what is added after that point.

Now put in the numbers:

C V_ov = (10 × 10⁻⁹ F/cm²)(20 V) = 2.0 × 10⁻⁷ C/cm² = 0.20 µC/cm²

n = (2.0 × 10⁻⁷ C/cm²)/(1.602 × 10⁻¹⁹ C) = 1.25 × 10¹² cm⁻²

Since 1 m² is 10⁴ cm², this is 1.25 × 10¹⁶ m⁻².

**How much voltage does the film take?**

This needs a model of the film. Let φ be the hole-attracting potential and p the hole density. Poisson's equation then reads

ε_s φ″ = q p(φ)

with φ′ = 0 at the free surface and ε_s the film permittivity. I solved it numerically at 300 K for a 50 nm film of relative permittivity 3, with 3 × 10²¹ molecular sites per cm³. The site energies have a Gaussian spread of 0.10 eV, centred 0.60 eV from the Fermi level at φ = 0, and are filled by Fermi statistics. Threshold is defined here as the gate voltage at which the film holds 10¹⁰ holes per cm².

The next 20 V raises the surface potential by 0.259 V. The corrected formula gives

n = (10⁻⁸ F/cm²)(20 V − 0.259 V)/q = 1.232 × 10¹² cm⁻²

Integrating the computed hole density over depth, and subtracting the holes present at threshold, also gives 1.232 × 10¹² cm⁻². The simple formula is therefore high by 1.3% of its own value. With the spread reduced to 0.05 eV and all other film parameters and the threshold criterion held fixed, the difference is 1.1%. Between these two cases, disorder hardly affects the total count. The band bending does depend on the threshold criterion: for the 0.10 eV film, taking 10⁹ or 10¹¹ holes per cm² instead gives 0.33 V or 0.16 V. The added count then changes by only about 0.5% or less.

The film takes so little because its hole density rises steeply with potential. At low filling it grows by a factor e for each kT/q = 0.026 V. At the oxide the growth has become slower: the low-filling formula would overestimate the density there by a factor of 5.2, since the deepest states are already occupied. Even so, a fraction of a volt is enough.

Half the holes lie within 0.9 nm of the oxide, which is less than the 1.5 nm I take for one molecular layer. A continuous density is only a rough description on that scale. The count is forgiving, however: with twice the band bending it would still be only 2.6% below C V_ov/q.

The approximation gets worse at low voltage. Suppose the same film is placed on an insulator with C = 100 nF/cm², and we want the same 1.232 × 10¹² added holes. The film must reach the same state, so it still needs 0.259 V. The insulator now needs only

ΔV_i = qn/C = 1.974 V

and the overdrive is 1.974 V + 0.259 V = 2.233 V. The film's share is 0.259/2.233, or about 12%. The simple formula would give 1.39 × 10¹² cm⁻², which is clearly too high.

**If the drain is biased**

The density then varies along the channel. Let u(x) be the local overdrive, equal to u₀ = V_ov at the source and u₁ = V_ov − V_D at the drain, where V_D is the magnitude of the drain voltage. Assume constant mobility μ, current by drift, and a field along the channel much smaller than the field across the insulator. With band bending neglected, the local charge per area is C u, and a channel of width W carries the current

I = −W μ C u du/dx

The minus sign is there because u falls towards the drain. The current is the same at every x, so u du/dx = −J, with J = I/(WμC) constant. Hence dx = −u du/J. Integrating from source to drain gives the channel length L, and integrating u dx gives the numerator of the average:

L = (u₀² − u₁²)/(2J)

∫u dx = (u₀³ − u₁³)/(3J)

Dividing the second by the first removes J:

⟨u⟩ = (2/3)(u₀³ − u₁³)/(u₀² − u₁²)

For V_D = 1 V,

⟨u⟩ = (2/3)(8000 − 6859)/(400 − 361) V = 19.50 V

The average density is 1.22 × 10¹² cm⁻², 2.5% below the unbiased value. There are two useful limits. Cancelling the common factor u₀ − u₁ gives

⟨u⟩ = (2/3)(u₀² + u₀u₁ + u₁²)/(u₀ + u₁)

As u₁ approaches u₀, this tends to u₀, as it must. As u₁ approaches zero, at the edge of saturation, it tends to 2u₀/3, so the average falls to 0.83 × 10¹² cm⁻². The drift model itself fails very close to the drain in that second limit, because the local density there goes to zero.

**Which of these holes are free?**

The capacitor formula cannot tell you. Here is a separate estimate, which replaces the Gaussian spread by two levels. Put all n holes in the first molecular layer, with N_s transport sites and N_t traps per area. The traps are deeper by E_t, and each site or trap holds at most one hole. Let f be the free density, so that n − f is trapped. In equilibrium both groups share one Fermi level E_F, measured from the transport level so that a higher E_F means more holes:

f/(N_s − f) = exp(E_F/kT)

(n − f)/(N_t − n + f) = exp[(E_F + E_t)/kT]

Divide the first equation by the second to remove E_F, and write K = exp(−E_t/kT):

f (N_t − n + f) = K (n − f)(N_s − f)

Expanding both sides and collecting powers of f gives

(1 − K) f² + [N_t − n + K(n + N_s)] f − K n N_s = 0

The first coefficient is positive and the last term is negative, so there is one positive root. Take N_s = 4.5 × 10¹⁴ cm⁻², traps amounting to 1% of that, and E_t = 0.15 eV. Then K = 3.02 × 10⁻³, and in units of 10¹² cm⁻² the equation is

0.997 f² + 4.615 f − 1.697 = 0

f = [−4.615 + √(4.615² + 4 × 0.997 × 1.697)]/(2 × 0.997) = 0.342

About 0.34 × 10¹² cm⁻² are free and 0.91 × 10¹² cm⁻² are trapped, a free share of 27%. At very low density, where n ≪ N_t and f ≪ N_s, the equation reduces to f N_t = K(n − f)N_s, so

f/n = K N_s/(N_t + K N_s) = 1.36/(4.50 + 1.36) = 23%

The share is larger at 20 V because about a fifth of the traps are already full. These percentages depend strongly on the assumed trap depth and number. The induced total does not, provided V_T is held fixed.

**Limits in a real device**

For silicon dioxide, with relative permittivity 3.9, a capacitance of 10 nF/cm² means a thickness of 345 nm. The film and trap parameters above are rough, illustrative values. The assumption most open to doubt is a sharp, constant threshold. Traps that fill gradually make V_T depend on how it is extracted, and slow trapping can shift it during operation. Each volt of error in V_T changes n by

C × (1 V)/q = 6.2 × 10¹⁰ cm⁻²

or 5% of the result. An error of a few volts therefore outweighs the band bending calculated above.

The oxide can carry the load. The overdrive adds a field of 20 V/345 nm = 0.58 MV/cm, about 6% of a rough breakdown field of 10 MV/cm; any field already present at threshold must be added to this.

Tunnelling through the ideal oxide is also negligible. For a barrier of height B, the field F lowers the barrier to zero over a distance d = B/(qF). With rough values B = 3 eV and a tunnelling mass m of 0.4 electron masses, d is 52 nm, well inside the oxide. The tunnelling probability is roughly exp(−S), with

S = (2/ħ) ∫₀ᵈ √[2mB(1 − s/d)] ds = (4/3) d √(2mB)/ħ = 4√(2m) B^(3/2)/(3ħqF)

The integral of √(1 − s/d) is 2d/3, which produces the factor 4/3. Here S ≈ 390, so this current can be ignored. Leakage through defects is a separate matter that this estimate does not cover.

For your exercise, the answer is 1.25 × 10¹² cm⁻². For a measured device, quote it with the uncertainty of V_T, and do not use it as the density of free holes unless trapping is known to be weak.

Table of computed values

```
gate capacitance: 10.0 nF/cm2
overdrive: 20.0 V
elementary charge: 1.6022e-19 C
induced charge: 0.200 uC/cm2
induced carriers: 1.2483e+12 cm^-2
induced carriers: 1.2483e+16 m^-2
temperature: 300 K
thermal energy kT: 0.02585 eV
oxide relative permittivity: 3.9
oxide thickness: 345.3 nm
film thickness: 50 nm
film relative permittivity: 3.0
molecular sites: 3.0e+21 cm^-3
offset of state centre from Fermi level: 0.60 eV
sheet density defining threshold: 1.0e+10 cm^-2
disorder 0.10 eV: counted added holes 1.2322e+12 cm^-2
disorder 0.10 eV: extra band bending 0.259 V
disorder 0.10 eV: shortfall 1.29 %
disorder 0.05 eV: counted added holes 1.2341e+12 cm^-2
disorder 0.05 eV: extra band bending 0.228 V
disorder 0.05 eV: shortfall 1.14 %
depth holding half the holes (0.10 eV): 0.91 nm
hole density at oxide (0.10 eV): 1.30e+19 cm^-3
dilute formula too high there by factor: 5.2
drain voltage: 1.0 V
mean overdrive along channel: 19.504 V
mean carriers with drain bias: 1.2174e+12 cm^-2
reduction by drain bias: 2.48 %
carriers per volt of threshold error: 6.242e+10 cm^-2
relative change per volt: 5.0 %
first layer thickness: 1.5 nm
sites in first layer: 4.50e+14 cm^-2
traps in first layer: 4.50e+12 cm^-2
trap depth: 0.15 eV
trap factor K: 3.021e-03 (no unit)
free holes with traps: 3.424e+11 cm^-2
trapped holes: 9.059e+11 cm^-2
free share: 27.4 %
oxide field from overdrive: 0.579 MV/cm
rough breakdown field: 10 MV/cm
field as share of breakdown: 5.8 %
tunnel barrier: 3.0 eV
tunnel mass: 0.4 electron masses
tunnel path length: 51.8 nm
tunnelling exponent: 388 (no unit)
```
